# Cycle fraction and cation fraction in ternary-oxide ALD supercycles

## Question

I want to grow a Ba-Ti oxide film by atomic layer deposition (ALD), with equal numbers of Ba and Ti atoms as in BaTiO3. My supercycle combines complete BaO cycles with complete TiO2 cycles. Both processes are self-limiting, so I expected equal cycle numbers to give equal cation numbers.

A colleague objects that BaO grows by about 0.10 nm per cycle and TiO2 by about 0.05 nm, and suggests one BaO cycle for every two TiO2 cycles. Which recipe is right, and how does the composition follow from the cycle numbers?

## Answer

With these growth rates and typical film densities, neither recipe gives equal cation numbers. The first counts cycles and the second compensates for thickness, but the composition is set by metal atoms.

### What self-limiting does and does not say

A self-limiting pulse stops when the surface can take no more precursor. Where it stops depends on the number of reactive sites and on the space that each adsorbed molecule blocks with its ligands. Two precursors can both saturate and still leave different numbers of metal atoms.

A lattice model shows this. Precursors arrive at random on a periodic square lattice of 60 × 60 sites. An adsorbed A molecule blocks its four nearest neighbours, while the larger B molecule blocks all eight surrounding sites. Each pulse lasts until no accessible site remains, and the next cycle starts with every site reactive again. The saturated uptakes are 0.365 atoms per site for A and 0.187 for B, a ratio of 1.95. The last digit carries random scatter of about 0.001; a larger lattice gives 0.364 for A. With alternating A and B cycles, counting the deposited atoms gives 66.1 % A, not 50 %.

If both molecules are given the smaller footprint, a supercycle of three A and five B cycles gives a cation fraction of 0.374. The cycle fraction is $3/8=0.375$. In this model, then, unequal footprints cause the mismatch.

### Counting the metal atoms

Let a supercycle contain $n_A$ cycles of oxide A and $n_B$ cycles of oxide B. Let $g_A$ and $g_B$ be the metal atoms retained per unit area in one complete cycle of each kind, averaged over the supercycle. I assume a film of whole supercycles and no later loss of metal. Oxygen is not counted. The numbers of metal atoms per area and supercycle are

$$N_A=n_Ag_A,\qquad N_B=n_Bg_B .$$

The cation fraction of A is therefore

$$x=\frac{N_A}{N_A+N_B}=\frac{n_Ag_A}{n_Ag_A+n_Bg_B}.$$

Now define the cycle fraction $f=n_A/(n_A+n_B)$ and the uptake ratio $r=g_A/g_B$. Dividing numerator and denominator by $(n_A+n_B)g_B$ turns $n_A$ into $f$, $n_B$ into $1-f$, and $g_A$ into $r$:

$$\boxed{x=\frac{rf}{1-f+rf}}$$

The difference from the cycle fraction is

$$x-f=\frac{rf-f(1-f+rf)}{1-f+rf}=\frac{f(r-1+f-rf)}{1-f+rf}=\frac{(r-1)f(1-f)}{1-f+rf}.$$

The last step uses $r-1+f-rf=(r-1)(1-f)$. The denominator is positive, so for a genuine mixture, $0<f<1$, the two fractions agree if and only if $r=1$. The oxide with the larger uptake is over-represented.

For a small addition of A, with $f\ll1$ and $rf\ll1$, the formula becomes $x\approx rf$. The absolute difference is then small, but relative to $f$ it is still about $r-1$. This matters when A is a dopant.

### How large can the difference be?

Write $s=r-1$, so that $x-f=sf(1-f)/(1+sf)$. At an extremum the derivative vanishes, which requires

$$(1-2f)(1+sf)-sf(1-f)=0.$$

Multiplying out leaves $1-2f-sf^2=0$. For $r\ne1$, the root between 0 and 1 is

$$f_*=\frac{-1+\sqrt{1+s}}{s}=\frac{\sqrt r-1}{r-1}=\frac{1}{1+\sqrt r}.$$

There $f_*/(1-f_*)=1/\sqrt r$. The composition formula also says that $x/(1-x)=rf/(1-f)$, which equals $\sqrt r$ at this point. Thus $x_*=\sqrt r/(1+\sqrt r)$ and

$$x_*-f_*=\frac{\sqrt r-1}{\sqrt r+1}.$$

### From thickness to metal uptake

Your growth rates are thicknesses, so they must first be converted. A layer of thickness $h$ and mass density $\rho$ has mass $\rho h$ per area. Dividing by the molar mass $M$ and multiplying by Avogadro's number $N_{\rm Av}$ gives formula units per area. With $\nu$ metal atoms per formula unit,

$$g=\frac{h\rho\nu N_{\rm Av}}{M}.$$

Both BaO and TiO2 have $\nu=1$. I take rough film densities of 5.7 and 3.7 g/cm³, and molar masses of 153.33 and 79.87 g/mol. Since 1 cm³ is $10^{21}$ nm³, the metal densities are 22.39 Ba/nm³ and 27.90 Ti/nm³. Hence

$$g_{\rm Ba}=0.10\times22.39=2.239\ \text{nm}^{-2},\qquad
g_{\rm Ti}=0.05\times27.90=1.395\ \text{nm}^{-2}$$

per cycle, and $r=2.239/1.395=1.605$. The thickness ratio is 2, which is larger because a given volume of the BaO film holds fewer metal atoms than the same volume of TiO2.

With $x$ now meaning Ba/(Ba+Ti), equal cycle numbers give

$$x=\frac{2.239}{2.239+1.395}=0.616.$$

This is close to the largest possible difference for this $r$, which is 0.118 at $f=0.441$. Your colleague's 1:2 recipe gives

$$x=\frac{2.239}{2.239+2(1.395)}=0.445.$$

It overcorrects and leaves the film short of Ba.

### Choosing the cycles

To find the cycle fraction for a desired composition, rearrange $x/(1-x)=rf/(1-f)$:

$$\frac{f}{1-f}=\frac{x}{r(1-x)}
\quad\Longrightarrow\quad
f=\frac{x}{x+r(1-x)}.$$

For $x=0.5$ this becomes $f=1/(1+r)=1/2.605=0.384$. Cycle numbers are integers, and with at most 12 cycles per supercycle the closest composition comes from three BaO and five TiO2 cycles:

$$x=\frac{3(2.239)}{3(2.239)+5(1.395)}=\frac{6.716}{6.716+6.974}=0.491.$$

The totals use unrounded uptakes. Within this model and this limit on length, 3:5 is therefore the recipe to try first. A 13-cycle supercycle of five BaO and eight TiO2 cycles would come closer, at $x=0.501$, but that gain is smaller than the input uncertainties discussed below.

### When binary growth rates mislead

The boxed formula is atom counting if $g_A$ and $g_B$ are the averages inside the supercycle. Taking them from separate binary films adds an assumption: the uptake must not depend on the oxide underneath.

When the lattice model satisfies this assumption, the binary uptakes predict the mixed films well. For A:B cycle ratios of 1:1, 3:5 and 4:1, the counted and predicted fractions differ by at most about 0.002, consistent with random scatter on a finite lattice.

Now change one rule. Let an A-covered site be reactive to precursor A with probability 0.3 in each A pulse, while B-covered sites stay fully reactive to A and all sites stay reactive to B. The binary films then give $r=1.007$ in this run (repeated runs scatter by about 0.003 around 1.01), which seems to justify $x=f$. Yet alternating cycles give a counted fraction of 0.585, where the binary data predict 0.502. In the mixed film, B cycles keep covering A sites and so provide better sites for the next A pulse.

Order matters too. Twenty A cycles followed by twenty B cycles give 0.533, although $f$ is still 0.5. A measured composition can be turned into an effective ratio,

$$r_{\rm eff}=\frac{x(1-f)}{(1-x)f},$$

but this ratio need not carry over to another recipe. Here it is 1.411 for 1:1 cycles and 1.121 for 4:1, each with a random scatter of about 0.003. Using the first value for the 4:1 film would predict $x=4(1.411)/[1+4(1.411)]=0.849$, whereas the count is 0.818. If your uptakes depend on the surface, measure the composition near the target recipe, adjust the cycles, and measure again.

### How far to trust 3:5 in a real film

The growth rates and densities above are rough typical values, and the BaO density is that of a dense film. The small change $dx=x(1-x)\,d\ln r$, obtained by differentiating $\ln[x/(1-x)]=\ln r+\ln[f/(1-f)]$, gives the scale of the uncertainty: near $x=0.5$, a 1 % change in $r$ moves $x$ by about 0.0025. The recipe also assumes that each metal's uptake on the mixed surface equals that on its own oxide, which need not hold. Take Ba as an example. As a trial size, not a measured one, a change of −20 % or +20 % in Ba uptake moves the 3:5 composition from 0.491 to 0.435 or 0.536. A BaO density 10 % lower, at the same thickness per cycle, gives 0.464. The TiO2 density matters as well: at 3.0 instead of 3.7 g/cm³, 3:5 would give 0.543, and your colleague's 1:2 recipe would be nearly right at 0.497. Use densities measured on your own films.

The identity of the binary film can matter more. BaO reacts with carbon dioxide. Suppose the 0.10 nm per cycle was really measured on barium carbonate, with a rough density of 4.3 g/cm³. That thickness holds 1.312 Ba/nm², not 2.239. If the same Ba uptake applies in the supercycle, 3:5 gives $x=0.361$. A direct measurement of metal atoms per area avoids this conversion. It should use the same oxidizing step as the supercycle, whether plasma or water, because $g$ belongs to the complete cycle.

Incomplete saturation also matters if the pulse is too short. A simple estimate ignores blocking by ligands and treats the unfilled part of the surface as equally accessible throughout the pulse. At pressure $p$ and temperature $T$, molecules of mass $m$ strike a flat surface at the rate $J=p/\sqrt{2\pi mk_BT}$. If each hit on the unfilled part reacts with probability $\sigma$, the unfilled fraction $q$ obeys $dq/dt=-(\sigma J/g)q$, so $q=\exp(-\sigma Jt/g)$ after a time $t$. I take 0.01 Torr, 550 K, a 2 s pulse, $\sigma=10^{-3}$ and a Ba precursor of 500 g/mol. Then $J=6699$ nm⁻² s⁻¹ and

$$q=\exp\left(-\frac{10^{-3}\times6699\times2}{2.239}\right)\approx0.0025.$$

For a Ti precursor of 250 g/mol, $q$ is about $10^{-6}$. Together they lower $x$ by less than 0.001 in this simple estimate. It is optimistic for bulky precursors. When ligands block neighbouring sites, as in the lattice model, the last openings are small and scattered, so they fill slowly. With the same pulse and reaction probability per hit, blocking with the lattice footprints used above leaves roughly 6 to 8 % of the Ba uptake missing and lowers $x$ by about 0.01 to 0.02. The shortfall can be larger if molecules may land anywhere rather than on fixed sites. Lengthen the pulse until the measured uptake stops rising. Deep trenches need still longer pulses, because the precursor must first reach the walls.

The assumed Ba uptake also deserves a check. At liquid densities of 1.0 to 1.3 g/cm³, a single layer of intact 500 g/mol molecules would hold only about 1.0 to 1.4 molecules/nm², depending on the packing assumed, less than the 2.24 Ba/nm² used here. Such an uptake would require molecules to lose ligands and make room during the pulse. Otherwise, the measured thickness may include growth that is not self-limiting, or a film that is not dense BaO.

Stopping partway through a supercycle also shifts the average. The binary thicknesses add to $3(0.10)+5(0.05)=0.55$ nm per supercycle, so by this estimate a 20 nm film contains 36 whole ones. One extra block of three BaO cycles raises $x$ from 0.491 to 0.497.

Finally, the correct average composition does not by itself make BaTiO3. The deposited atoms must also arrange themselves and crystallize in the desired phase. The numerical output below lists the main values used here.

## Calculated quantities

```
LATTICE MODEL (A small, B large precursor)
saturated uptake A: 0.3648 atoms/site/cycle
saturated uptake B: 0.1867 atoms/site/cycle
uptake ratio r: 1.954
A:B cycles 1:1, f=0.500, x counted=0.661, x formula=0.661
A:B cycles 3:5, f=0.375, x counted=0.538, x formula=0.540
A:B cycles 4:1, f=0.800, x counted=0.886, x formula=0.887
equal footprints, 3:5 cycles: x counted=0.374
SURFACE-DEPENDENT LATTICE MODEL
reaction chance of A on A-covered site: 0.3
r from binary films: 1.007
1:1 cycles, x from binary r: 0.502
1:1 cycles, x counted: 0.585
20:20 cycles, x counted: 0.533
4:1 cycles, x counted: 0.818
effective r: 1:1 1.411, 4:1 1.121
Ba-Ti OXIDE, x = Ba/(Ba+Ti)
growth per cycle: BaO 0.10 nm, TiO2 0.05 nm
film density: BaO 5.7, TiO2 3.7 g/cm3
molar mass: BaO 153.33, TiO2 79.87 g/mol
metal density: Ba 22.39, Ti 27.90 atoms/nm3
uptake: Ba 2.239, Ti 1.395 atoms/nm2/cycle
uptake ratio r: 1.605
thickness ratio: 2.000
equal cycle numbers: x=0.616
largest x-f: 0.118 at f=0.441
ideal Ba cycle fraction for x=0.5: 0.384
best recipe up to 12 cycles: Ba:Ti=3:5
recipe cycle fraction: 0.375
atoms per supercycle: Ba 6.716, Ti 6.974 per nm2
recipe composition: x=0.4906
thickness-ratio recipe: f=0.333, true x=0.445
OMITTED EFFECTS, chosen recipe
sensitivity dx/d(ln r): 0.250
Ba uptake -20% / +20%: x=0.435 / 0.536
BaO density 10% lower: x=0.464
carbonate density: 4.3 g/cm3
Ba uptake if film is carbonate: 1.312 atoms/nm2/cycle
composition if film is carbonate: x=0.361
pulse: 0.01 Torr, 550 K, 2 s
reaction probability: 1e-03
precursor mass: Ba 500, Ti 250 g/mol
flux: Ba 6699, Ti 9473 /nm2/s
unfilled fraction: Ba 2.5e-03, Ti 1.3e-06
composition with incomplete saturation: x=0.4899
supercycle thickness estimate: 0.55 nm
perovskite cell, rough: 0.4 nm; ratio 1.38
whole supercycles in 20 nm: 36
one extra Ba block at the end: x=0.4974
```
